# Why electroreflectance stays constant with fixed band edges and collapses under pinning

## A layer simple enough to see through

Take an n-type electrode with uniform donor density $N$ and static permittivity $\varepsilon$. Suppose that bias has swept all electrons out of a surface layer of width $W$. Its charge per area is $eNW$, so the surface field has magnitude $F_s=eNW/\varepsilon$. The field falls linearly to zero across the layer, and the band bending, in volts, is the area of that triangle, $\phi=F_sW/2$. Eliminating $W=\varepsilon F_s/(eN)$ gives

$$F_s^2=\frac{2eN}{\varepsilon}\,\phi .$$

For $N=2\times10^{15}\ \mathrm{cm^{-3}}$ and $\varepsilon=12.9\,\varepsilon_0$, the slope is $561\ \mathrm{(kV/cm)^2}$ per volt. An extra 20 mV of band bending therefore adds $11.2\ \mathrm{(kV/cm)^2}$ to $F_s^2$ at any depletion bias. The field itself rises by less and less: $\Delta F_s\approx11.2/(2F_s)$ is 0.45 kV/cm at $F_s=12.4$ kV/cm and 0.25 kV/cm at 22.1 kV/cm. For small steps, the product $F_s\Delta F_s$ is what stays fixed.

Low-field electroreflectance responds to $F^2$. Its signal per volt of *band bending* is therefore independent of bias. The instrument, however, modulates the *electrode potential* $V$. With fixed band edges, nearly all of that modulation reaches the depletion layer. With a pinned surface Fermi level, most of it drops across the Helmholtz layer, provided that the surface states can follow the modulation. The signal

$$S=\frac{1}{\Delta V}\frac{\Delta R}{R}$$

then falls, although the steady field is still there.

Electrons left in the layer change little. With $v=k_BT/e$ and local band bending $\psi(z)$, Poisson's equation is $\psi''=(eN/\varepsilon)(1-e^{-\psi/v})$. Multiplying by $2\psi'$ and integrating from the bulk, where $\psi=\psi'=0$, gives

$$F_s^2=\frac{2eN}{\varepsilon}\left(\phi-v+ve^{-\phi/v}\right),\qquad
\frac{dF_s^2}{d\phi}=\frac{2eN}{\varepsilon}\left(1-e^{-\phi/v}\right).$$

Constancy thus needs $\phi\gg v=25.7$ mV (298 K), and no inversion layer.

## Why the optical response goes as field squared

Light of energy $E$ creates an electron-hole pair near a critical point at $E_1$. Let the pair have reduced mass $\mu$ and motion in two dimensions, with broadening $\Gamma$ and $x=E-E_1+i\Gamma$. The optical fields vary as $e^{-i\omega t}$. Summing the pair's phase factor over its wavevector $\mathbf k$ gives a factor $1/s$, where $s$ is time divided by $\hbar$. The dielectric function contains $B\int_0^\infty ds\,e^{isx}/s$. Its $x$-derivative is $-B/x$, so the absorption step in $\mathrm{Im}\,\epsilon$ has height $\pi B$. The divergence at $s=0$ is independent of field and cancels below.

A field shifts the wavevector by $eF\tau/\hbar$. Choose $\tau$ symmetric, from $-\hbar s/2$ to $\hbar s/2$; the sum over all $\mathbf k$ permits this choice. The term linear in $\tau$ integrates to zero, and the quadratic term adds the phase

$$-\frac{e^2F^2}{2\mu\hbar}\int_{-\hbar s/2}^{\hbar s/2}\tau^2d\tau
=-\frac{e^2\hbar^2F^2}{24\mu}s^3=-\frac{G s^3}{3},\qquad G=\frac{e^2\hbar^2F^2}{8\mu}.$$

Hence

$$\Delta\epsilon=B\int_0^\infty\frac{ds}{s}\,e^{isx}\left(e^{-iGs^3/3}-1\right).$$

Expand the bracket as $-iGs^3/3-G^2s^6/18+iG^3s^9/162+\dots$ and use $\int_0^\infty s^m e^{isx}ds=m!\,(i/x)^{m+1}$. The first term gives $(-iG/3)\,2(i/x)^3=-2G/(3x^3)$. The next two give $+20G^2/(3x^6)$ and $-(40320/162)G^3/x^9$. Therefore

$$\Delta\epsilon=-\frac{2BG}{3x^3}\left(1-\frac{10G}{x^3}+\frac{373G^2}{x^6}-\dots\right).$$

The leading term is proportional to $F^2$. Differentiating with respect to $G$ doubles the relative size of the first correction and triples that of the second. Near the line centre, where $|x|\approx\Gamma$, constancy therefore requires $20G/\Gamma^3\ll1$.

## From dielectric change to reflectance

At normal incidence $r=(n_a-n)/(n_a+n)$, with $n_a$ the electrolyte's index and $n$ the complex index of the semiconductor. Then

$$\frac{d\ln r}{dn}=-\frac1{n_a-n}-\frac1{n_a+n}=\frac{2n_a}{n^2-n_a^2}.$$

Since $\epsilon=n^2$, $dn=d\epsilon/(2n)$. Since $R=|r|^2$, $\Delta R/R=2\,\mathrm{Re}(\Delta r/r)$. For a uniform change this gives

$$\frac{\Delta R}{R}=\mathrm{Re}(C\Delta\epsilon),\qquad C=\frac{2n_a}{n(n^2-n_a^2)}.$$

A change at depth $z$ is weighted by the light's trip down and back, $qe^{-qz}$, where $q=-2ik_0n$ and $k_0$ is the vacuum wavenumber. In the depletion layer $F=a(W-z)$ with $a=eN/\varepsilon$, and $d\phi=aW\,dW$. The weighted $F^2$ changes as

$$\frac{d\langle F^2\rangle}{d\phi}
=\frac{2a^2}{aW}\int_0^Wqe^{-qz}(W-z)\,dz
=2aD,\qquad D=1-\frac{1-e^{-qW}}{qW},$$

where the integral was done by parts. Thus $D\to1$ when $|q|W\gg1$. In this limit the light samples the surface field, and

$$S=\frac{d\phi}{dV}S_0,\qquad
S_0=\frac{2eN}{\varepsilon}\mathrm{Re}\,M,\qquad
M=-\frac{2BC}{3x^3}\frac{e^2\hbar^2}{8\mu}.$$

No bias appears in $S_0$.

## Where the applied potential goes

Measure $V$ from flat band with the surface states full and neutral. Emptying them leaves positive charge. The total positive charge of the electrode sets the Helmholtz drop:

$$V=\phi+\frac{\varepsilon F_s+eN_{ss}(1-f)}{C_H}.$$

Here $N_{ss}$ is the density of states per area, $f$ their filling, and $C_H$ the constant Helmholtz capacitance per area. The states exchange electrons with the conduction band. If $N_1$ is the surface electron density at half filling, then

$$f=\frac{1}{1+(N_1/N)e^{\phi/v}},\qquad \frac{df}{d\phi}=-\frac{f(1-f)}{v}.$$

Differentiating the charge balance gives, for slow modulation,

$$\gamma=\frac{d\phi}{dV}=\frac{C_H}{C_H+C_{sc}+C_{ss}},\quad
C_{sc}=\varepsilon\frac{dF_s}{d\phi},\quad C_{ss}=\frac{eN_{ss}f(1-f)}{v}.$$

Fixed edges mean $C_{sc}+C_{ss}\ll C_H$, so $\gamma\approx1$. Pinning means $C_{ss}\gg C_H$: a slight change in band bending releases enough surface charge to take up the applied potential in the Helmholtz layer. In this model, where only the depletion layer modulates the reflectance, the collapse is to $\gamma$, not to zero, and ends when the states are empty.

## How large: an n-GaAs example

The parameters are rough values for n-GaAs in water near its $E_1$ structure: $E_1=2.90$ eV, $\Gamma=60$ meV, $B=3$, $n_a=1.34$, $n=4.6+2.0i$ and $C_H=10\ \mathrm{\mu F/cm^2}$. The surface is (001), with light polarized along [100]. The linear electro-optic effect then couples this polarization to [010], and leaves the co-polarized reflection unchanged to first order.

The critical-point axes lie along $\langle111\rangle$, with transverse reduced mass $0.055\,m_e$ and no dispersion along the axis. Two thirds of $F^2$ is transverse, so $\mu=0.055\,m_e/(2/3)=0.0825\,m_e$.

One volt of band bending adds $561\ \mathrm{(kV/cm)^2}$, which makes $G=6.5\times10^{-7}\ \mathrm{eV^3}$ and $G/\Gamma^3=3.0\times10^{-3}$. The signal is largest at 2.896 eV, where $\mathrm{Re}(C\Gamma^3/x^3)=0.0221$. Hence

$$S_0=-\tfrac23(3)(3.0\times10^{-3})(0.0221)\ \mathrm{V^{-1}}
=-1.3\times10^{-4}\ \mathrm{V^{-1}}.$$

A 20 mV change gives $\Delta R/R=-2.6\times10^{-6}$.

For a less restricted calculation, the top 300 nm was divided into 0.25 nm layers. Each layer received the full integral for $\Delta\epsilon$ in its local field, and reflectances were differenced at $V\pm2$ mV. Without surface states, $S/S_0$ lies between 0.982 and 0.989 from 0.2 to 0.9 V, a total spread of 0.7% of the mean. This flatness belongs to the peak energy: with the probe 10 meV above or below it the spread is about 3%, and on the side lobe at 2.95 eV it is 4%. The rough index matters too: $n=5.05+1.72i$ lowers $|S_0|$ by about 20% and raises the spread to 1.1%.

The expansion accounts for the 1.8% deficit at 0.9 V. The two field corrections contribute about $-0.7\%$ each, depth $-0.3\%$ and potential division $-0.1\%$. The series is only asymptotic, and its higher terms return about $+0.1\%$; equilibrium surface holes, left out here, would add about as much. The budget is therefore good to one or two tenths of a percent. The first field correction has modulus 5%, but is mostly out of phase with the leading optical response.

Now add $5\times10^{13}\ \mathrm{cm^{-2}}$ states 0.50 eV below the conduction band, treating their charge as a smooth sheet and keeping all else fixed:

| $V$ (V) | $\phi$ (V) | $F_s$ (kV/cm) | $\gamma$ | $S/S_0$ |
|---:|---:|---:|---:|---:|
| 0.20 | 0.198 | 9.8 | 0.948 | 0.940 |
| 0.50 | 0.328 | 13.0 | 0.161 | 0.159 |
| 0.75 | 0.360 | 13.7 | 0.114 | 0.113 |
| 1.00 | 0.391 | 14.3 | 0.149 | 0.147 |
| 1.40 | 0.597 | 17.9 | 0.995 | 0.983 |

Between 0.50 and 1.00 V, the band bending moves by 63 mV. At half filling, $C_{ss}=eN_{ss}/(4v)=78\ \mathrm{\mu F/cm^2}$, so $\gamma\approx10/(10+78)=0.114$. The mean field remains near 14 kV/cm; its modulation has shrunk. Emptying all states costs $eN_{ss}/C_H=0.80$ V, which sets the approximate width of the pinned range. Beyond it the signal returns.

## Pinned at dc, but free at high frequency

Assume that electrons cross the depletion layer fast enough to keep their surface density at $N_e=Ne^{-\phi/v}$, and let $c$ be the capture coefficient. Then

$$\frac{df}{dt}=c\left[N_e(1-f)-N_1f\right].$$

For an electrical modulation $e^{+i\omega t}$, linearization gives

$$(i\omega+1/\tau)\,\delta f=c(1-f)\,\delta N_e,\qquad \tau=\frac{1}{c(N_e+N_1)}.$$

Insert $\delta N_e=-N_e\delta\phi/v$ and $\tau cN_e=f$:

$$\delta f=-\frac{f(1-f)}{v}\frac{\delta\phi}{1+i\omega\tau}.$$

Thus $C_{ss}$ is replaced by $C_{ss}/(1+i\omega\tau)$. Neglecting the small $C_{sc}$,

$$\gamma(\omega)=\frac{1+i\omega\tau}{1+C_{ss}/C_H+i\omega\tau}.$$

Recovery requires $\omega\tau\gg1+C_{ss}/C_H$, a stronger condition than $\omega\tau\gg1$. A capture cross section of $10^{-14}\ \mathrm{cm^2}$ and thermal speed of $4.1\times10^7$ cm/s give $\tau=0.80$ ms at half filling. Then $|\gamma|$ is 0.114 at 10 Hz, 0.506 at 1 kHz and 0.998 at 100 kHz. At 1 kHz the in-phase part is 0.332, so a reading of that part alone would understate the amplitude.

These numbers illustrate the formula; they do not predict the response of this surface. At half filling, capture would draw electrons at a velocity $cN_{ss}/2=1.0\times10^7$ cm/s. That equals the velocity at which thermal motion delivers them, a quarter of the mean speed. The supply assumption is then strained: the real exchange is slower, so 0.80 ms is a lower estimate of $\tau$, and recovery begins at a lower frequency.

The values of $|\gamma|$ refer to the potential across the interface. At 100 kHz, with the same supply assumption, the states still pass current through a conductance $C_{ss}/\tau=0.097\ \mathrm{S/cm^2}$. With series resistance $10\ \Omega\,\mathrm{cm^2}$, the interface receives about $1/(1+0.97)$, or half, of the applied modulation; at 1 kHz it already receives only about 0.76. A slower exchange would lower the conductance and lessen this loss. Raising the frequency further does not remove this loss; reducing or correcting for the resistance does.

## What to do, and where the model stops

Record both lock-in phases against bias at several frequencies, with probe energy fixed. A low-frequency dip that fills in at high frequency, after correction for series resistance, supports pinning by states with finite exchange time. A dip at all available frequencies may mean faster states. If a fixed-edge plateau is available, and the mean field of the depletion layer dominates the signal throughout, the slow signal divided by the plateau gives $d\phi/dV$, and its integral over $V$ gives the change in band bending.

To keep $\gamma$ above about 0.9 through a single level, require $C_{ss}\le0.1C_H$ at half filling. This means $N_{ss}\le0.4vC_H/e=6\times10^{11}\ \mathrm{cm^{-2}}$ here.

The example's light doping keeps it in the low-field regime; heavier doping need not. At $2\times10^{17}\ \mathrm{cm^{-3}}$, the full field integral evaluated at the surface field gives a signal per volt of band bending equal to 0.56 of its low-field value at 0.3 V, and 0.31 at 0.9 V. Following the field through the thin depletion layer lowers these values to about 0.54 and 0.30. Such a decline occurs without pinning. In the lightly doped example, at the largest band bending, equilibrium surface holes amount to 0.14% of the doping and the field is about 6% of a rough 400 kV/cm breakdown field. Excitonic effects at $E_1$ can change the line shape and size of $S_0$; they are not sized here. The model also leaves out the uneven fields of individual charged surface states and the optical response of ions in the Helmholtz layer. Neither is known to be small. A rough estimate of the fluctuating charge of the states puts its signal near the edges of the dip at about half to five times the mean-field signal there, with opposite signs at the two edges, depending on how fields that vary over a few nanometres are averaged. The pinned values in the table, and the shape of the dip, are therefore not a prediction for a real surface. Real GaAs surfaces can also oxidize or dissolve, changing $C_H$ and the states during a sweep. States that exchange charge mainly with the electrolyte need a different law for their filling, and the pinning formula above should not be applied to them.
